# How Often Two Polymorph Free-Energy Curves Can Cross at Constant Pressure: test program

```python
"""Crossings of two polymorph free-energy curves at constant pressure.

Result under test: with dX = X_B - X_A, the curvature of dG is -dCp/T.
If dCp has one strict sign at all T > 0, dG has at most two zeros;
if also dS(0) = 0 (third law), at most one zero at T > 0.
G: Gibbs energy, S: entropy, Cp: heat capacity at constant pressure.
Energies are in meV per formula unit (f.u.), temperatures in K.
Example: monoclinic (A) and tetragonal (B) HfO2, rough round parameters.
"""
from collections import namedtuple
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq

K = const.k / const.e * 1e3                  # Boltzmann constant, meV/K
GPA_NM3 = 1e-18 / const.e * 1e3              # 1 GPa nm^3 in meV
J_M2 = 1e-18 / const.e * 1e3                 # 1 J/m^2 in meV/nm^2
KJ_MOL = const.e * 1e-3 * const.N_A / 1e3    # 1 meV per f.u. in kJ/mol

# theta: mode temperatures, weight: mode counts, gamma: Grueneisen parameter,
# stiffness: bulk modulus times volume per formula unit (meV)
Solid = namedtuple("Solid", "theta weight gamma stiffness")
node, node_w = np.polynomial.legendre.leggauss(48)
unit, unit_w = (node + 1) / 2, node_w / 2
node, node_w = np.polynomial.legendre.leggauss(120)
fine, fine_w = (node + 1) / 2, node_w / 2


def make_solid(debye, einstein, gamma, bulk, volume):
    """Three Debye modes and six Einstein modes per formula unit."""
    theta = np.append(debye * unit, einstein)
    weight = np.append(9 * unit**2 * unit_w, 6.0)
    return Solid(theta, weight, gamma, bulk * volume * GPA_NM3)


def cv(T, s):
    x = s.theta / np.asarray(T, float)[..., None]
    return K * np.sum(s.weight * x**2 * np.exp(-x) / np.expm1(-x)**2, axis=-1)


def cp(T, s):
    c = cv(T, s)
    return c + s.gamma**2 * c**2 * T / s.stiffness


def thermal_g(T, s):
    """G(T) - G(0) without residual entropy."""
    harmonic = K * T * np.sum(s.weight * np.log(-np.expm1(-s.theta / T)))
    u, du = T * fine**2, 2 * T * fine * fine_w
    excess = s.gamma**2 / s.stiffness * np.sum(du * (T - u) * cv(u, s)**2)
    return float(harmonic - excess)


def entropy(T, s):
    x = s.theta / T
    harmonic = K * np.sum(s.weight * (x * np.exp(-x) / -np.expm1(-x)
                                      - np.log(-np.expm1(-x))))
    u, du = T * fine**2, 2 * T * fine * fine_w
    return float(harmonic + s.gamma**2 / s.stiffness * np.sum(du * cv(u, s)**2))


def equilibrium(T, s, pv=0.0):
    """Quasi-harmonic solid with its volume minimized: G, H, volume ratio.

    The static energy is quadratic in volume, so the pressure derivative of
    the bulk modulus is -1. With +4, more realistic for an oxide, cp() would
    underestimate the expansion term of B instead of overestimating it, and
    the hafnia crossing would lie near 1950 K.
    """
    def vibrational_energy(v):
        th = s.theta * v**(-s.gamma)
        return K * np.sum(s.weight * th * (0.5 + 1 / np.expm1(th / T)))

    def slope(v):
        return s.stiffness * (v - 1) + pv - s.gamma * vibrational_energy(v) / v
    v = brentq(slope, 0.9, 1.4, xtol=1e-14, rtol=1e-14)
    th = s.theta * v**(-s.gamma)
    static = 0.5 * s.stiffness * (v - 1)**2 + pv * v
    free = np.sum(s.weight * (K * th / 2 + K * T * np.log(-np.expm1(-th / T))))
    return static + free, static + vibrational_energy(v), v


def crossings(y):
    return int(np.count_nonzero(y[1:] * y[:-1] < 0))


# ---------------------------------------------------------------- inputs
DEBYE_M, EINST_M, GAMMA_M, VOL_M = 300.0, 550.0, 1.0, 0.0345
DEBYE_T, EINST_T, GAMMA_T, VOL_T = 285.0, 515.0, 1.5, 0.0330
BULK, H0 = 200.0, 120.0
mono = make_solid(DEBYE_M, EINST_M, GAMMA_M, BULK, VOL_M)
tetra = make_solid(DEBYE_T, EINST_T, GAMMA_T, BULK, VOL_T)


def d_g(T, h=H0, s0=0.0, b=tetra):
    return h - s0 * T + thermal_g(T, b) - thermal_g(T, mono)


def d_s(T, s0=0.0):
    return s0 + entropy(T, tetra) - entropy(T, mono)


def d_cp(T):
    return cp(T, tetra) - cp(T, mono)


def crossing_temperature(h=H0, b=tetra):
    return brentq(lambda T: d_g(T, h, 0.0, b), 50, 6000)


# ------------------------- curvature identity at constant pressure (1 GPa)
curvature_error = 0.0
for T in (500.0, 2000.0):
    step, pv = 5.0, VOL_T * GPA_NM3
    low, mid, high = (equilibrium(t, tetra, pv) for t in (T - step, T, T + step))
    from_enthalpy = (high[1] - low[1]) / (2 * step)
    from_curvature = -T * (high[0] - 2 * mid[0] + low[0]) / step**2
    curvature_error = max(curvature_error, abs(from_curvature / from_enthalpy - 1))
assert curvature_error < 1e-4

# ------------------------- Cp - Cv of the model against minimized solid
deviation = {}
for T in (500.0, 2000.0):
    low, mid, high = (equilibrium(t, tetra) for t in (T - 5, T, T + 5))
    at_volume = tetra._replace(theta=tetra.theta * mid[2]**(-tetra.gamma))
    full_excess = (high[1] - low[1]) / 10 - cv(T, at_volume)
    model_excess = cp(T, tetra) - cv(T, tetra)
    deviation[T] = float(model_excess / full_excess - 1)
assert abs(deviation[2000.0]) < 0.25
assert abs(deviation[500.0]) < 0.5 * abs(deviation[2000.0])

# ------------------------- Debye limit and double integration of Cp
debye_law = 3 * K * 4 * np.pi**4 / 5 * (10 / DEBYE_M)**3
assert abs(cp(10.0, mono) / debye_law - 1) < 1e-4
for T in (300.0, 2000.0):
    integral = quad(lambda u: float(d_cp(u)) * (T - u) / u, 0, T,
                    points=[50, 200], limit=200)[0]
    assert abs(d_g(T) - (H0 - integral)) < 1e-5

# ------------------------- random positive dCp, integrated from definition
rng = np.random.default_rng(7)
t = np.linspace(0, 1, 801)[1:]
counts_general, counts_third_law = [], []
for trial in range(1000):
    amp, cen, wid = rng.uniform(0.1, 1, 3), rng.uniform(0, 1, 3), rng.uniform(0.05, 0.5, 3)
    dc = t**3 / (t**3 + 0.01) * np.sum(
        amp * np.exp(-((t[:, None] - cen) / wid)**2), axis=1)
    s_part = cumulative_trapezoid(dc / t, t, initial=0)
    g_part = -cumulative_trapezoid(s_part, t, initial=0)
    h = rng.uniform(-1, 1) * abs(g_part[-1])
    s0 = rng.uniform(-1, 1) * s_part[-1]
    counts_general.append(crossings(h - s0 * t + g_part))
    counts_third_law.append(crossings(h + g_part))
assert set(counts_general) == {0, 1, 2}
assert set(counts_third_law) == {0, 1}


# ------------------------- controls: extra crossings force a sign change
def osc_g(theta, T):
    return K * T * np.log(-np.expm1(-theta / T))


def osc_c(theta, T):
    x = theta / T
    return K * x**2 * np.exp(-x) / np.expm1(-x)**2


grid = np.linspace(5, 5000, 5003)
zeros2 = np.array([200.0, 600.0])
h2, a2 = np.linalg.solve(np.column_stack([np.ones(2), osc_g(300, zeros2)]),
                         -osc_g(900, zeros2))
n_cross2 = crossings(h2 + a2 * osc_g(300, grid) + osc_g(900, grid))
n_sign2 = crossings(a2 * osc_c(300, grid) + osc_c(900, grid))
assert n_cross2 == 2 and n_sign2 == 1
zeros3 = np.array([100.0, 300.0, 900.0])
h3, s3, a3 = np.linalg.solve(
    np.column_stack([np.ones(3), -zeros3, osc_g(300, zeros3)]), -osc_g(900, zeros3))
n_cross3 = crossings(h3 - s3 * grid + a3 * osc_g(300, grid) + osc_g(900, grid))
n_sign3 = crossings(a3 * osc_c(300, grid) + osc_c(900, grid))
assert n_cross3 == 3 and n_sign3 == 1

# ------------------------- hafnia example
scan = np.linspace(5, 5000, 1000)
assert np.all(d_cp(scan) > 0)
n_hafnia = crossings(np.array([d_g(T) for T in scan]))
assert n_hafnia == 1
t_cross = crossing_temperature()
heat = t_cross * d_s(t_cross)
enthalpy = H0 + quad(lambda u: float(d_cp(u)), 0, t_cross,
                     points=[50, 200], limit=200)[0]
assert abs(heat - enthalpy) < 1e-4

# ------------------------- hypothetical pair with residual entropy in A
H_RES, S_RES = -1.0, -0.3 * K
t_star = brentq(lambda T: d_s(T, S_RES), 20, 1000)
peak = d_g(t_star, H_RES, S_RES)
peak_enthalpy = H_RES + quad(lambda u: float(d_cp(u)), 0, t_star, limit=200)[0]
assert abs(peak - peak_enthalpy) < 1e-5 and peak > 0
t_low = brentq(lambda T: d_g(T, H_RES, S_RES), 2, t_star)
t_high = brentq(lambda T: d_g(T, H_RES, S_RES), t_star, 3000)
n_res = crossings(np.array([d_g(T, H_RES, S_RES) for T in scan]))
assert n_res == 2
assert d_s(t_low, S_RES) < 0 < d_s(t_high, S_RES)

# ------------------------- neglected effects
g0_t, g0_m = equilibrium(1.0, tetra)[0], equilibrium(1.0, mono)[0]
t_full = brentq(lambda T: H0 + equilibrium(T, tetra)[0] - g0_t
                - equilibrium(T, mono)[0] + g0_m, 1000, 4000)
ANH = 0.1                                    # k_B per 1000 K, lowers Cp of B
gamma_sq = GAMMA_T**2 - ANH * 1e-3 * K / (9 * K)**2 * tetra.stiffness
softened = tetra._replace(gamma=np.sqrt(gamma_sq))
assert np.all(cp(scan, softened) > cp(scan, mono))
t_anh = crossing_temperature(b=softened)
SIGMA, GRAIN, T_FILM = 0.3, 10.0, 800.0
surface = 6 * VOL_M / GRAIN * SIGMA * J_M2
t_grain = crossing_temperature(H0 - surface)
d_film = 6 * VOL_M * SIGMA * J_M2 / d_g(T_FILM)
pressure_shift = (VOL_T - VOL_M) * GPA_NM3
t_press = crossing_temperature(H0 + pressure_shift)
t_h = crossing_temperature(H0 + 10)
GAP = 5500.0
gap_factor = np.exp(-GAP / (2 * K * t_cross))

# ------------------------- output
print("INPUTS (rough round values; A monoclinic, B tetragonal HfO2)")
print(f"Debye temperature A, B: {DEBYE_M:.0f}, {DEBYE_T:.0f} K")
print(f"Einstein temperature A, B: {EINST_M:.0f}, {EINST_T:.0f} K")
print(f"Grueneisen parameter A, B: {GAMMA_M:.1f}, {GAMMA_T:.1f}")
print(f"volume per f.u. A, B: {VOL_M:.4f}, {VOL_T:.4f} nm^3")
print(f"bulk modulus, both: {BULK:.0f} GPa")
print(f"dH at T=0 (with zero-point energy): {H0:.0f} meV/f.u.")
print(f"Boltzmann constant: {K:.6f} meV/K")
print("HAFNIA PAIR: T (K), dG (meV/f.u.), dS (k_B/f.u.), dCp (k_B/f.u.)")
for T in (100.0, 300.0, 1000.0, 2000.0, 3000.0):
    print(f"  {T:6.0f} {d_g(T):9.3f} {d_s(T)/K:8.4f} {d_cp(T)/K:8.4f}")
print(f"smallest dCp on 5-5000 K scan: {np.min(d_cp(scan))/K:.2e} k_B/f.u.")
print(f"number of crossings, 5-5000 K: {n_hafnia}")
print(f"crossing temperature: {t_cross:.1f} K")
print(f"dS at crossing: {d_s(t_cross)/K:.4f} k_B/f.u.")
print(f"dCp at crossing: {d_cp(t_cross)/K:.4f} k_B/f.u.")
print(f"Cp of A at crossing: {cp(t_cross, mono)/K:.3f} k_B/f.u.")
print(f"heat of transition: {heat:.2f} meV/f.u. = {heat*KJ_MOL:.2f} kJ/mol")
print(f"dH0 + integral of dCp: {enthalpy:.2f} meV/f.u.")
print("HYPOTHETICAL PAIR WITH RESIDUAL ENTROPY IN A")
print(f"dH(0): {H_RES:.1f} meV/f.u.; dS(0): {S_RES/K:.1f} k_B/f.u.")
print(f"number of crossings, 5-5000 K: {n_res}")
print(f"lower, upper crossing: {t_low:.2f}, {t_high:.2f} K")
print(f"dS at lower, upper: {d_s(t_low,S_RES)/K:.4f}, {d_s(t_high,S_RES)/K:.4f} k_B/f.u.")
print(f"maximum of dG: {peak:.4f} meV/f.u. at {t_star:.2f} K")
print(f"dH at that temperature: {peak_enthalpy:.4f} meV/f.u.")
print("TESTS OF THE THEOREM")
print(f"curvature identity, largest relative error: {curvature_error:.1e}")
print(f"random positive dCp curves, crossings counted in a finite range: {len(counts_general)}")
print("with 0, 1, 2 crossings, free dS(0):",
      [counts_general.count(n) for n in range(3)])
print("with 0, 1, 2 crossings, dS(0)=0:",
      [counts_third_law.count(n) for n in range(3)])
print(f"control, dS(0)=0: {n_cross2} crossings, {n_sign2} sign change of dCp")
print(f"control, dS(0) free: {n_cross3} crossings, {n_sign3} sign change of dCp")
print("NEGLECTED EFFECTS, HAFNIA PAIR (full: static energy quadratic in volume)")
print(f"expansion term of B, model/full - 1 at 500 K: {100*deviation[500.0]:.1f} %")
print(f"expansion term of B, model/full - 1 at 2000 K: {100*deviation[2000.0]:.1f} %")
print(f"crossing with volume minimized, quadratic static energy: {t_full:.0f} K")
print(f"anharmonic loss in Cp of B: {ANH:.1f} k_B per 1000 K; crossing {t_anh:.0f} K")
print(f"surface energy A minus B (rough): {SIGMA:.1f} J/m^2")
print(f"surface shift of dG, {GRAIN:.0f} nm grain: {-surface:.1f} meV/f.u.")
print(f"crossing in that grain: {t_grain:.0f} K")
print(f"grain diameter for crossing at {T_FILM:.0f} K: {d_film:.2f} nm")
print(f"shift of dG at 1 GPa, volume difference held at input value: {pressure_shift:.2f} meV/f.u.; crossing {t_press:.0f} K")
print(f"crossing if dH(0) is 10 meV/f.u. larger: {t_h:.0f} K")
print(f"gap (rough): {GAP/1e3:.1f} eV; exp(-gap/2kT) at crossing: {gap_factor:.1e}")
print("every check passed")
```

Running it gives:

```
INPUTS (rough round values; A monoclinic, B tetragonal HfO2)
Debye temperature A, B: 300, 285 K
Einstein temperature A, B: 550, 515 K
Grueneisen parameter A, B: 1.0, 1.5
volume per f.u. A, B: 0.0345, 0.0330 nm^3
bulk modulus, both: 200 GPa
dH at T=0 (with zero-point energy): 120 meV/f.u.
Boltzmann constant: 0.086173 meV/K
HAFNIA PAIR: T (K), dG (meV/f.u.), dS (k_B/f.u.), dCp (k_B/f.u.)
     100   119.521   0.1597   0.2636
     300   113.438   0.4740   0.2144
    1000    76.849   0.7002   0.2324
    2000     6.810   0.9236   0.4401
    3000   -82.242   1.1431   0.6576
smallest dCp on 5-5000 K scan: 1.80e-04 k_B/f.u.
number of crossings, 5-5000 K: 1
crossing temperature: 2084.7 K
dS at crossing: 0.9422 k_B/f.u.
dCp at crossing: 0.4584 k_B/f.u.
Cp of A at crossing: 9.297 k_B/f.u.
heat of transition: 169.27 meV/f.u. = 16.33 kJ/mol
dH0 + integral of dCp: 169.27 meV/f.u.
HYPOTHETICAL PAIR WITH RESIDUAL ENTROPY IN A
dH(0): -1.0 meV/f.u.; dS(0): -0.3 k_B/f.u.
number of crossings, 5-5000 K: 2
lower, upper crossing: 39.61, 312.57 K
dS at lower, upper: -0.2740, 0.1827 k_B/f.u.
maximum of dG: 1.4421 meV/f.u. at 158.24 K
dH at that temperature: 1.4421 meV/f.u.
TESTS OF THE THEOREM
curvature identity, largest relative error: 1.7e-05
random positive dCp curves, crossings counted in a finite range: 1000
with 0, 1, 2 crossings, free dS(0): [625, 345, 30]
with 0, 1, 2 crossings, dS(0)=0: [534, 466, 0]
control, dS(0)=0: 2 crossings, 1 sign change of dCp
control, dS(0) free: 3 crossings, 1 sign change of dCp
NEGLECTED EFFECTS, HAFNIA PAIR (full: static energy quadratic in volume)
expansion term of B, model/full - 1 at 500 K: 4.2 %
expansion term of B, model/full - 1 at 2000 K: 16.6 %
crossing with volume minimized, quadratic static energy: 2005 K
anharmonic loss in Cp of B: 0.1 k_B per 1000 K; crossing 2298 K
surface energy A minus B (rough): 0.3 J/m^2
surface shift of dG, 10 nm grain: -38.8 meV/f.u.
crossing in that grain: 1577 K
grain diameter for crossing at 800 K: 4.38 nm
shift of dG at 1 GPa, volume difference held at input value: -9.36 meV/f.u.; crossing 1968 K
crossing if dH(0) is 10 meV/f.u. larger: 2206 K
gap (rough): 5.5 eV; exp(-gap/2kT) at crossing: 2.2e-07
every check passed
```
